# When threshold voltage divided by thickness is not the critical field: test program

```python
"""
Threshold switching: does V_T / L give the critical field of the bulk?
Result under test: for a film of thickness L in series with a contact,
    V_T(L) = max over J of [ L*F(J) + V_c(J) ],
the bulk critical field F_c = max F(J) obeys
    two-point slope of V_T  <=  F_c  <=  V_T / L,
and for thick films V_T = F_c*L + V_c(J_c) + (dV_c/du)^2/(2 L |F''|), u = ln J.
Symbols: F bulk field (V/nm), J current density, j = J/J_c, L thickness (nm),
V_c contact drop (V), theta carrier temperature (K), F0 field scale of the
nonlinear conduction, E_A activation energy (eV).
Bulk law: J = s(theta) sinh(F/F0), s ~ exp(-E_A/k theta), and the energy
balance J*F = G*(theta - T_lattice).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- two measured points ----------
L1, L2, V1, V2 = 20.0, 40.0, 0.9, 1.5
slope = (V2 - V1) / (L2 - L1)
offset = (L2 * V1 - L1 * V2) / (L2 - L1)
solved = np.linalg.solve([[L1, 1.0], [L2, 1.0]], [V1, V2])
assert np.allclose(solved, [slope, offset], atol=1e-12)

volt_error = 0.05
slope_error = np.sqrt(2) * volt_error / (L2 - L1)
offset_error = np.sqrt(5) * volt_error
rng = np.random.default_rng(1)
noisy1 = V1 + volt_error * rng.standard_normal(200000)
noisy2 = V2 + volt_error * rng.standard_normal(200000)
fits = np.linalg.solve(np.array([[L1, 1.0], [L2, 1.0]]),
                       np.vstack([noisy1, noisy2]))
# sampling error of a standard deviation is about 0.2 percent here
assert abs(fits[0].std() / slope_error - 1) < 0.015
assert abs(fits[1].std() / offset_error - 1) < 0.015

L3 = 80.0
low80 = V2 + (L3 - L2) * slope
high80 = V2 + (L3 - L2) * V2 / L2
power = np.log(V2 / V1) / np.log(L2 / L1)
power80 = V2 * (L3 / L2) ** power
assert power80 < low80 < high80

# ---------- model film ----------
k_ev = const.k / const.e
E_A, T_room, F0, F_c, J_c = 0.30, 300.0, 0.010, 0.030, 1.0e4  # J_c in A/cm2
V_contact = 0.30        # contact drop at J_c, V
V_soft = 0.05           # growth of contact drop per unit of ln J, V


def peak_temperature(lattice):
    a = E_A / k_ev
    return (a - np.sqrt(a * a - 4 * a * lattice)) / 2


theta_c = peak_temperature(T_room)
D = theta_c - T_room


def prefactor(theta):
    """s(theta) in units of J_c."""
    return np.exp(E_A / k_ev * (1 / theta_c - 1 / theta)) / np.sinh(F_c / F0)


def field(j, lattice=T_room):
    """Bulk field at current j = J/J_c from the energy balance."""
    def surplus(theta):
        f = F0 * np.arcsinh(j / prefactor(theta))
        return j * f - F_c * (theta - lattice) / D
    theta = brentq(surplus, lattice, 5000.0, xtol=1e-12, rtol=1e-14)
    return F0 * np.arcsinh(j / prefactor(theta))


def contact(j, soft):
    if soft == 0:
        return 0.0
    return soft * np.arcsinh(j * np.sinh(V_contact / soft))


u_grid = np.linspace(-4.0, np.log(50.0), 160)


def threshold(L, soft=V_soft, lattice=T_room):
    """Highest voltage on the branch and the current ratio where it occurs."""
    def volt(u):
        j = np.exp(u)
        return L * field(j, lattice) + contact(j, soft)
    values = [volt(u) for u in u_grid]
    i = int(np.argmax(values))
    assert 0 < i < len(u_grid) - 1      # maximum lies inside the window
    best = minimize_scalar(lambda u: -volt(u), method="bounded",
                           bounds=(u_grid[i - 1], u_grid[i + 1]),
                           options={"xatol": 1e-10})
    return -best.fun, np.exp(best.x)


# without a contact the ratio is the same at every thickness
bare = {L: threshold(L, soft=0) for L in (20.0, 40.0, 80.0)}
for L, (v, j) in bare.items():
    assert abs(v / L - F_c) < 1e-9 and abs(j - 1) < 1e-3

# curvature of the bulk law at its peak, closed form against differences
curvature = -(1 - 2 * D / theta_c) / (1 / F_c + 1 / (F0 * np.tanh(F_c / F0)))
h = 0.02
numeric = (field(np.exp(h)) - 2 * field(1.0) + field(np.exp(-h))) / h**2
assert abs(numeric / curvature - 1) < 2e-3

# bounds and convexity, for two strengths of current dependence
for soft in (V_soft, 0.08):
    Ls = np.array([20.0, 30.0, 40.0, 80.0, 160.0])
    Vs = np.array([threshold(L, soft)[0] for L in Ls])
    slopes = np.diff(Vs) / np.diff(Ls)
    assert np.all(np.diff(slopes) > 0)
    assert np.all(slopes < F_c) and np.all(Vs / Ls > F_c)

film = {L: threshold(L) for L in (20.0, 40.0, 80.0, 160.0)}
m_slope = (film[40.0][0] - film[20.0][0]) / 20.0
m_offset = 2 * film[20.0][0] - film[40.0][0]
m_low = film[40.0][0] + 40.0 * m_slope
m_high = 2 * film[40.0][0]
assert m_low < film[80.0][0] < m_high

# local slope of V_T equals the bulk field at the threshold current
local = threshold(20.5)[0] - threshold(19.5)[0]
field_at_threshold = field(film[20.0][1])
assert abs(local - field_at_threshold) < 2e-6

# thick-film expansion: its error must be small against the last term
growth = V_soft * np.tanh(V_contact / V_soft)


def excess(L):
    return growth**2 / (2 * L * abs(curvature))


for L, tol in ((40.0, 0.05), (160.0, 0.01)):
    true_excess = film[L][0] - F_c * L - V_contact
    assert abs(true_excess / excess(L) - 1) < tol

# ---------- sizes of neglected effects ----------


def critical_field(lattice):
    th = peak_temperature(lattice)
    target = F_c * (th - lattice) / (D * prefactor(th))
    return brentq(lambda f: f * np.sinh(f / F0) - target, 1e-6, 0.1,
                  xtol=1e-14)


T_hot = 358.0
F_hot = critical_field(T_hot)
assert abs(threshold(40.0, 0, T_hot)[0] / 40.0 - F_hot) < 1e-8

# one-dimensional Poisson problem with both ends held at zero
n = 400
laplace = (2 * np.eye(n - 1) - np.eye(n - 1, k=1) - np.eye(n - 1, k=-1)) * n**2
profile = np.linalg.solve(laplace, np.ones(n - 1))
assert abs(profile.max() - 1 / 8) < 1e-6
assert abs(profile.sum() / n - 1 / 12) < 1e-5
assert abs((profile[0] + profile[-1]) * n - 1) < 0.01   # grid error 1/n

kappa = 0.2             # thermal conductivity, W/(m K)
heating = {}
for L in (20.0, 40.0):
    j = film[L][1]
    power_density = j * J_c * 1e4 * field(j) * 1e9
    mean_rise = power_density * (L * 1e-9)**2 / (12 * kappa)
    shift = L * (critical_field(T_room + mean_rise) - F_c)
    heating[L] = (mean_rise, shift)

N_net, eps_r = 1e17, 15.0
field_spread = (const.e * N_net * 1e6 * 40e-9
                / (eps_r * const.epsilon_0)) * 1e-6     # V/um

barrier = 0.3 * const.e
force = const.e * F_c * 1e9
tunnel = 4 * np.sqrt(2 * const.m_e) * barrier**1.5 / (3 * const.hbar * force)
width = barrier / force
wkb = 2 * width * quad(lambda x: np.sqrt(2 * const.m_e * barrier * (1 - x))
                       / const.hbar * 1e-9, 0, 1)[0] * 1e9
assert abs(wkb / tunnel - 1) < 1e-6
thermal = 0.3 / (k_ev * T_room)

# ---------- printed numbers ----------
um = 1000.0             # V/nm to V/um
print("DATA")
print(f"thicknesses: {L1:.0f} and {L2:.0f} nm")
print(f"threshold voltages: {V1:.1f} and {V2:.1f} V")
print(f"ratios V_T/L: {V1/L1*um:.1f} and {V2/L2*um:.1f} V/um")
print(f"two-point slope: {slope*um:.1f} V/um = {slope*10:.2f} MV/cm")
print(f"offset: {offset:.2f} V")
print(f"40 nm voltage predicted from the 20 nm ratio: {V1/L1*L2:.2f} V")
print(f"bracket for F_c: {slope*um:.1f} to {V2/L2*um:.1f} V/um")
print(f"assumed error of each voltage: {volt_error:.2f} V")
print(f"error of slope: {slope_error*um:.1f} V/um")
print(f"error of offset: {offset_error:.2f} V")
print(f"allowed V_T at 80 nm: {low80:.2f} to {high80:.2f} V")
print(f"power law exponent through both points: {power:.3f}")
print(f"power law V_T at 80 nm: {power80:.2f} V")
print("MODEL FILM")
print(f"activation energy: {E_A:.2f} eV; lattice: {T_room:.0f} K")
print(f"field scale F0: {F0*um:.0f} V/um; set F_c: {F_c*um:.0f} V/um")
print(f"critical current density: {J_c:.1e} A/cm2")
print(f"critical current, 50 nm square: {J_c*(50e-7)**2*1e6:.2f} uA")
print(f"contact drop at J_c: {V_contact:.2f} V")
print(f"contact growth per unit ln J: {V_soft:.2f} V")
print(f"carrier temperature at peak: {theta_c:.1f} K")
print(f"carrier heating at peak D: {D:.1f} K")
print(f"curvature F'' in ln J: {curvature*um:.2f} V/um")
for L, (v, j) in film.items():
    print(f"L={L:.0f} nm: V_T={v:.4f} V, V_T/L={v/L*um:.2f} V/um, "
          f"J_T/J_c={j:.3f}")
print(f"fitted slope, 20 and 40 nm: {m_slope*um:.2f} V/um")
print(f"fitted offset, 20 and 40 nm: {m_offset:.4f} V")
print(f"bulk field at 20 nm threshold: {field_at_threshold*um:.2f} V/um")
print(f"local slope dV_T/dL at 20 nm: {local*um:.2f} V/um")
print(f"1/L term at 20 and 40 nm: {excess(20)*1e3:.2f}, "
      f"{excess(40)*1e3:.2f} mV")
print(f"no contact, V_T/L at 20 and 80 nm: {bare[20.0][0]/20*um:.2f}, "
      f"{bare[80.0][0]/80*um:.2f} V/um")
print("NEGLECTED EFFECTS")
print(f"thermal conductivity assumed: {kappa:.1f} W/(m K)")
for L, (rise, shift) in heating.items():
    print(f"L={L:.0f} nm: mean lattice rise {rise:.2f} K, "
          f"V_T shift {shift*1e3:.1f} mV")
print(f"F_c at {T_hot:.0f} K: {F_hot*um:.1f} V/um")
print(f"net charge {N_net:.0e} cm-3, permittivity {eps_r:.0f}: "
      f"field spread over 40 nm {field_spread:.1f} V/um")
print(f"0.3 eV barrier: tunnelling exponent {tunnel:.1f}, "
      f"thermal exponent {thermal:.1f}")
print("all tests passed")
```

Printed output:

```
DATA
thicknesses: 20 and 40 nm
threshold voltages: 0.9 and 1.5 V
ratios V_T/L: 45.0 and 37.5 V/um
two-point slope: 30.0 V/um = 0.30 MV/cm
offset: 0.30 V
40 nm voltage predicted from the 20 nm ratio: 1.80 V
bracket for F_c: 30.0 to 37.5 V/um
assumed error of each voltage: 0.05 V
error of slope: 3.5 V/um
error of offset: 0.11 V
allowed V_T at 80 nm: 2.70 to 3.00 V
power law exponent through both points: 0.737
power law V_T at 80 nm: 2.50 V
MODEL FILM
activation energy: 0.30 eV; lattice: 300 K
field scale F0: 10 V/um; set F_c: 30 V/um
critical current density: 1.0e+04 A/cm2
critical current, 50 nm square: 0.25 uA
contact drop at J_c: 0.30 V
contact growth per unit ln J: 0.05 V
carrier temperature at peak: 331.6 K
carrier heating at peak D: 31.6 K
curvature F'' in ln J: -6.05 V/um
L=20 nm: V_T=0.9105 V, V_T/L=45.52 V/um, J_T/J_c=1.528
L=40 nm: V_T=1.5052 V, V_T/L=37.63 V/um, J_T/J_c=1.231
L=80 nm: V_T=2.7026 V, V_T/L=33.78 V/um, J_T/J_c=1.109
L=160 nm: V_T=5.1013 V, V_T/L=31.88 V/um, J_T/J_c=1.053
fitted slope, 20 and 40 nm: 29.74 V/um
fitted offset, 20 and 40 nm: 0.3158 V
bulk field at 20 nm threshold: 29.46 V/um
local slope dV_T/dL at 20 nm: 29.46 V/um
1/L term at 20 and 40 nm: 10.33, 5.17 mV
no contact, V_T/L at 20 and 80 nm: 30.00, 30.00 V/um
NEGLECTED EFFECTS
thermal conductivity assumed: 0.2 W/(m K)
L=20 nm: mean lattice rise 0.75 K, V_T shift -3.5 mV
L=40 nm: mean lattice rise 2.45 K, V_T shift -22.9 mV
F_c at 358 K: 19.5 V/um
net charge 1e+17 cm-3, permittivity 15: field spread over 40 nm 4.8 V/um
0.3 eV barrier: tunnelling exponent 37.4, thermal exponent 11.6
all tests passed
```
